# Domain Instability of Series-Stabilized Negative Capacitance: verification in Python

```python
"""
Result under test: a ferroelectric film in series with a dielectric can be
stable against uniform polarization changes and unstable against domains.
Energy density: a P^2/2 + b P^4/4 + g (dP/dx)^2/2 + gz (dP/dz)^2/2 + electrostatics.
Lowest stiffness at lateral wavevector q (gz = 0): a + g q^2 + n(q), where
n = 1/(e0 (eb + ex q^2 tf^2/theta^2)),
theta tan(theta) = ex q tf tanh(q td)/ed, 0 < theta < pi/2.
tf, td: film and dielectric thickness; eb, ex: film background permittivity
along z and in plane; ed: dielectric permittivity; e0: vacuum permittivity.
Independent side: finite elements in z and nonlinear relaxation in x and z.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh
from scipy.optimize import brentq, minimize_scalar

e0 = sc.epsilon_0
nm = 1e-9
# Rough hafnia-zirconia / SiO2 parameters; a and b set from Pr and Ec give a
# film permittivity near 63 at Pr, about twice the usual measured value
tf, td = 10*nm, 2*nm
eb, ex, ed = 20.0, 30.0, 3.9
Pr, Ec = 0.20, 1.0e8
g = 2.0e-10
gz = g
a = -3*np.sqrt(3)*Ec/(2*Pr)
b = -a/Pr**2
stack = (tf, td, eb, ex, ed)


def n_uniform(s):
    f, d, back, plane, diel = s
    return 1/(e0*(back + diel*f/d))


def n_formula(q, s):
    f, d, back, plane, diel = s
    r = plane*q*f*np.tanh(q*d)/diel
    theta = brentq(lambda t: t*np.sin(t) - r*np.cos(t), 0, np.pi/2,
                   xtol=1e-14)
    return 1/(e0*(back + plane*(q*f/theta)**2))


def threshold(s, grad):
    """Minimum over q of grad*q^2 + n(q), and the minimizing q."""
    logs = np.linspace(np.log(1e7), np.log(2e10), 70)
    fun = lambda u: grad*np.exp(2*u) + n_formula(np.exp(u), s)
    vals = [fun(u) for u in logs]
    i = int(np.argmin(vals))
    lo, hi = logs[max(i-1, 0)], logs[min(i+1, len(logs)-1)]
    res = minimize_scalar(fun, bounds=(lo, hi), method="bounded",
                          options={"xatol": 1e-9})
    return res.fun, np.exp(res.x)


def fem(q, s, nf=160, nd=80, screen=0.0):
    """Depolarization matrix and potential response for cos(qx) fields.
    screen = 0: ideal metals; otherwise Thomas-Fermi screening length."""
    f, d, back, plane, diel = s
    h = np.r_[np.full(nf, f/nf), np.full(nd, d/max(nd, 1))]
    epsz = np.r_[np.full(nf, back), np.full(nd, diel)]
    epsx = np.r_[np.full(nf, plane), np.full(nd, diel)]
    size = nf + nd + 1
    K = np.zeros((size, size))
    i = np.arange(size-1)
    stiff, mass = e0*epsz/h, e0*epsx*q*q*h/6
    K[i, i] += stiff + 2*mass
    K[i+1, i+1] += stiff + 2*mass
    K[i, i+1] += mass - stiff
    K[i+1, i] += mass - stiff
    B = np.zeros((nf, size))
    j = np.arange(nf)
    B[j, j], B[j, j+1] = -1, 1
    if screen:
        K[0, 0] += e0*np.hypot(1/screen, q)
        K[-1, -1] += e0*np.hypot(1/screen, q)
        free = np.arange(size)
    else:
        free = np.arange(1, size-1)
    G = np.zeros((size, nf))
    G[free] = np.linalg.solve(K[np.ix_(free, free)], B[:, free].T)
    N = B @ G/h[0]
    return (N + N.T)/2, G


def neumann(num, step):
    L = 2*np.eye(num) - np.eye(num, k=1) - np.eye(num, k=-1)
    L[0, 0] = L[-1, -1] = 1
    return L/step**2


def lowest(matrix):
    return eigvalsh(matrix, subset_by_index=[0, 0])[0]


# Depolarization formula against the discretized Poisson problem
worst = 0.0
for s in [stack, (5*nm, 20*nm, 8, 100, 300), (30*nm, 1*nm, 10, 15, 9)]:
    assert abs(lowest(fem(0.0, s)[0])/n_uniform(s) - 1) < 1e-6
    previous = n_uniform(s)
    for q in [1e7, 1e8, 4e8, 1e9]:
        value = lowest(fem(q, s)[0])
        worst = max(worst, abs(value/n_formula(q, s) - 1))
        assert value < previous
        assert value < np.pi**2/(4*e0*s[3]*(q*s[0])**2)
        previous = value
assert worst < 3e-3  # finite-element discretization error

# Uniform stability and series capacitance from the layer equations
n0 = n_uniform(stack)
assert a + n0 > 0


def layer_D(P):
    return e0*eb*(a*P + b*P**3) + P


def layer_V(P):
    return (a*P + b*P**3)*tf + layer_D(P)*td/(e0*ed)


P_small = brentq(lambda P: layer_V(P) - 1e-3, -0.1*Pr, 0.1*Pr, xtol=1e-15)
C_stack = layer_D(P_small)/1e-3
m_film = 1/(e0*abs(a)) - eb
C_formula = 1/(td/(e0*ed) - tf/(e0*m_film))
C_diel = e0*ed/td
assert abs(C_stack/C_formula - 1) < 1e-4 and C_stack > C_diel

# Small-q softening and the gradient coefficient that would cancel it
g_c = e0*n0**2*tf*(ed*td + ex*tf)/3
q_small = 1e7
g_c_num = (n0 - lowest(fem(q_small, stack)[0]))/q_small**2
assert abs(g_c_num/g_c - 1) < 0.01
assert threshold(stack, 0.8*g_c)[0] < n0 < threshold(stack, 1.2*g_c)[0]

# Finite-q threshold, z gradient and imperfect metal screening
thr, q_star = threshold(stack, g)
period = 2*np.pi/q_star
lam_min = a + thr
assert lam_min < 0 < a + n0
Lz = neumann(100, tf/100)


def full_threshold(grad_z, screen):
    fun = lambda u: g*np.exp(2*u) + lowest(
        fem(np.exp(u), stack, 100, 40, screen)[0] + grad_z*Lz)
    res = minimize_scalar(fun, bounds=(np.log(q_star/3), np.log(q_star*3)),
                          method="bounded", options={"xatol": 1e-4})
    return res.fun


bound_metal = np.pi*np.sqrt(g/(e0*ex))/tf
bound_any = 2*bound_metal
zterm = gz*(np.pi/(2*tf))**2
thr_fem = full_threshold(0.0, 0.0)
thr_z = full_threshold(gz, 0.0)
l_screen = 0.05*nm
thr_screen = full_threshold(gz, l_screen)
thr_poor = full_threshold(gz, 50*nm)
assert abs(thr_fem/thr - 1) < 3e-3
assert thr_fem < thr_z < bound_metal + zterm
assert max(thr_screen, thr_poor) < bound_any + 4*zterm < abs(a)
thr_thick = threshold((tf, 100*nm, eb, ex, ed), g)[0]
assert thr_thick < bound_metal

# Thickness and gradient coefficient needed for full local stability
t_bound = brentq(lambda t: np.pi*np.sqrt(g/(e0*ex))/t
                 + gz*(np.pi/(2*t))**2 + a, 0.1*nm, tf)
t_any = brentq(lambda t: 2*np.pi*np.sqrt(g/(e0*ex))/t
               + gz*(np.pi/t)**2 + a, 0.1*nm, tf)
t_crit = brentq(lambda t: threshold((t, td, eb, ex, ed), g)[0] + a,
                0.3*nm, tf, xtol=1e-14)
g_need = brentq(lambda x: threshold(stack, x)[0] + a, g, 5e-8, xtol=1e-14)
assert t_crit < t_bound < t_any < tf and g_need > g

# Externally wired capacitor: only the mean polarization is stiffened
N_short = fem(q_star, (tf, 0.0, eb, ex, ed), 100, 0)[0]
assert abs(lowest(N_short)) < 1e-8*n0
L_side = np.pi*np.sqrt(g/abs(a))
for factor, sign in [(0.95, 1), (1.05, -1)]:
    num = 200
    lateral = (a*np.eye(num) + g*neumann(num, factor*L_side/num)
               + n0*np.ones((num, num))/num)
    assert sign*lowest(lateral) > 0

# Nonlinear relaxation in one period, started from weak random noise
nx, nz, nox = 32, 40, 12
qs = np.arange(nx//2 + 1)*q_star
solutions = [fem(q, stack, nz, nox) for q in qs]
Lc = neumann(nz, tf/nz)
linear = np.array([sol[0] + g*q*q*np.eye(nz) + gz*Lc
                   for q, sol in zip(qs, solutions)])
dt = 2e-10
propagator = np.linalg.inv(np.eye(nz) + dt*linear).astype(complex)


def relax(a_run, P0=0.0, steps=2500):
    rng = np.random.default_rng(4)
    P = P0 + 1e-3*Pr*rng.standard_normal((nz, nx))
    drive = a_run*P0 + b*P0**3 + n0*P0
    for _ in range(steps):
        F = np.fft.rfft(P + dt*(drive - a_run*P - b*P**3), axis=1)
        F = (propagator @ F.T[:, :, None])[:, :, 0].T
        P = np.fft.irfft(F, n=nx, axis=1)
    return P, np.sqrt(np.mean((P - P0)**2))


assert relax(-0.8*thr)[1] < 1e-5*Pr
assert relax(-1.2*thr)[1] > 0.02*Pr
P_edge = np.sqrt(-lam_min/(3*b))
P_spin = Pr/np.sqrt(3)
assert relax(a, 1.05*P_edge)[1] < 1e-5*Pr
assert relax(a, 0.95*P_edge)[1] > 0.02*Pr
P_dom, rms_dom = relax(a)
F_dom = np.fft.rfft(P_dom, axis=1)
force = np.fft.irfft((linear @ F_dom.T[:, :, None])[:, :, 0].T, n=nx, axis=1)
f_dom = np.mean(a*P_dom**2/2 + b*P_dom**4/4 + P_dom*force/2)
assert f_dom < 0 and rms_dom > 0.3*Pr
assert abs(f_dom/(-b*np.mean(P_dom**4)/4) - 1) < 0.01
assert abs(P_dom.mean()) < 0.1*Pr

# Oxide field of the relaxed domain state
phi = np.array([sol[1] @ F_dom[:, k] for k, sol in enumerate(solutions)]).T
phi_ox = phi[nz:]
Ez = np.fft.irfft(-np.diff(phi_ox, axis=0)/(td/nox), n=nx, axis=1)
mid = (phi_ox[1:] + phi_ox[:-1])/2
Ex = np.fft.irfft(-1j*qs[None, :]*mid, n=nx, axis=1)
E_ox_dom = np.hypot(Ez, Ex).max()

# Bias needed to enter the remaining locally stable negative branch
V_edge = layer_V(P_edge)
E_ox_edge = layer_D(P_edge)/(e0*ed)

# Other neglected effects, using rough auxiliary parameters
lattice = 0.5*nm
lattice_error = (q_star*lattice)**2/12
wall = np.sqrt(2*g/abs(a))
thermal_ratio = abs(f_dom)*period**2*tf/(sc.k*300)
barrier, mass_ratio = 3.0, 0.4
kappa = np.sqrt(2*mass_ratio*sc.m_e*barrier*sc.e)/sc.hbar
x0 = 2*kappa*td
integral = quad(lambda y: (x0+y)*np.exp(-y), 0, 60)[0]*np.exp(-x0)/(4*td**2)
closed = np.exp(-x0)*(kappa/(2*td) + 1/(4*td**2))
assert abs(integral/closed - 1) < 1e-7
leak_time = C_diel/(2*sc.e**2/sc.h*integral/(2*np.pi))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("film thickness", tf/nm, "nm")
show("oxide thickness", td/nm, "nm")
show("film background permittivity", eb, "(relative)")
show("film in-plane permittivity", ex, "(relative)")
show("oxide permittivity", ed, "(relative)")
show("remanent polarization", Pr*100, "uC/cm2")
show("intrinsic coercive field", Ec/1e8, "MV/cm")
show("gradient coefficients g = gz", g, "m3/F")
show("Landau a", a/1e9, "1e9 m/F")
show("Landau b", b/1e10, "1e10 m5/(F C2)")
show("uniform depolarization n(0)", n0/1e9, "1e9 m/F")
show("uniform stiffness", (a+n0)/1e9, "1e9 m/F")
show("oxide capacitance", C_diel*100, "uF/cm2")
show("uniform stack capacitance", C_stack*100, "uF/cm2")
show("capacitance gain, ideal metals", C_stack/C_diel, "(ratio)")
show("small-q critical g", g_c, "m3/F")
show("domain threshold for |a|", thr/1e9, "1e9 m/F")
show("lowest domain stiffness", lam_min/1e9, "1e9 m/F")
show("most unstable wavevector", q_star*nm, "1/nm")
show("most unstable period", period/nm, "nm")
show("n at that wavevector", n_formula(q_star, stack)/1e9, "1e9 m/F")
show("gradient part g q^2", g*q_star**2/1e9, "1e9 m/F")
show("threshold with 100 nm oxide", thr_thick/1e9, "1e9 m/F")
show("one-metal bound, gz=0", bound_metal/1e9, "1e9 m/F")
show("any-surroundings bound, gz=0", bound_any/1e9, "1e9 m/F")
show("one-metal z-gradient term", zterm/1e9, "1e9 m/F")
show("threshold with z gradient", thr_z/1e9, "1e9 m/F")
show("metal screening length, rough", l_screen/nm, "nm")
show("threshold with z gradient, screening", thr_screen/1e9, "1e9 m/F")
show("critical film thickness, this oxide, ideal metals, no z gradient", t_crit/nm, "nm")
show("thickness bound, any oxide, ideal metal on film", t_bound/nm, "nm")
show("thickness bound, any surroundings", t_any/nm, "nm")
show("g needed for stability, ideal metals, no z gradient", g_need, "m3/F")
show("needed g / example g", g_need/g, "(ratio)")
show("wired-capacitor lateral limit", L_side/nm, "nm")
show("bias polarization at local-stability edge, ideal metals, no z gradient", P_edge*100, "uC/cm2")
show("end of negative branch", P_spin*100, "uC/cm2")
show("voltage at local-stability edge", V_edge, "V")
show("oxide field at local-stability edge", E_ox_edge/1e8, "MV/cm")
show("relaxed domain rms polarization", rms_dom*100, "uC/cm2")
show("relaxed domain energy density", f_dom/1e6, "MJ/m3")
show("bulk well energy density", -a*a/(4*b)/1e6, "MJ/m3")
show("largest oxide field at element centres, domain state", E_ox_dom/1e8, "MV/cm", 2)
show("bulk wall half-width", wall/nm, "nm", 2)
show("lattice spacing, rough", lattice/nm, "nm", 2)
show("lattice correction to g q^2, ideal-metal wavevector", 100*lattice_error, "%", 2)
show("domain-cell energy / kT at 300 K", thermal_ratio, "(ratio)", 2)
show("tunnel barrier, rough", barrier, "eV", 2)
show("tunnel mass, rough", mass_ratio, "electron masses", 2)
show("oxide tunnelling relaxation time, unit transmission prefactor, highly input-sensitive", leak_time*1e6, "us", 2)
show("largest finite-element deviation", 100*worst, "%", 2)
print("tests ok")
```

Running it gives:

```
film thickness: 10 nm
oxide thickness: 2 nm
film background permittivity: 20 (relative)
film in-plane permittivity: 30 (relative)
oxide permittivity: 3.9 (relative)
remanent polarization: 20 uC/cm2
intrinsic coercive field: 1 MV/cm
gradient coefficients g = gz: 2e-10 m3/F
Landau a: -1.299 1e9 m/F
Landau b: 3.248 1e10 m5/(F C2)
uniform depolarization n(0): 2.859 1e9 m/F
uniform stiffness: 1.56 1e9 m/F
oxide capacitance: 1.727 uF/cm2
uniform stack capacitance: 2.436 uF/cm2
capacitance gain, ideal metals: 1.411 (ratio)
small-q critical g: 7.427e-08 m3/F
domain threshold for |a|: 0.2647 1e9 m/F
lowest domain stiffness: -1.034 1e9 m/F
most unstable wavevector: 0.8041 1/nm
most unstable period: 7.814 nm
n at that wavevector: 0.1354 1e9 m/F
gradient part g q^2: 0.1293 1e9 m/F
threshold with 100 nm oxide: 0.2651 1e9 m/F
one-metal bound, gz=0: 0.2726 1e9 m/F
any-surroundings bound, gz=0: 0.5452 1e9 m/F
one-metal z-gradient term: 0.004935 1e9 m/F
threshold with z gradient: 0.2692 1e9 m/F
metal screening length, rough: 0.05 nm
threshold with z gradient, screening: 0.5124 1e9 m/F
critical film thickness, this oxide, ideal metals, no z gradient: 1.895 nm
thickness bound, any oxide, ideal metal on film: 2.266 nm
thickness bound, any surroundings: 4.532 nm
g needed for stability, ideal metals, no z gradient: 5.948e-09 m3/F
needed g / example g: 29.74 (ratio)
wired-capacitor lateral limit: 1.233 nm
bias polarization at local-stability edge, ideal metals, no z gradient: 10.3 uC/cm2
end of negative branch: 11.55 uC/cm2
voltage at local-stability edge: 3.976 V
oxide field at local-stability edge: 24.8 MV/cm
relaxed domain rms polarization: 14.33 uC/cm2
relaxed domain energy density: -4.898 MJ/m3
bulk well energy density: -12.99 MJ/m3
largest oxide field at element centres, domain state: 3.6 MV/cm
bulk wall half-width: 0.55 nm
lattice spacing, rough: 0.5 nm
lattice correction to g q^2, ideal-metal wavevector: 1.3 %
domain-cell energy / kT at 300 K: 7.2e+02 (ratio)
tunnel barrier, rough: 3 eV
tunnel mass, rough: 0.4 electron masses
oxide tunnelling relaxation time, unit transmission prefactor, highly input-sensitive: 5.4 us
largest finite-element deviation: 0.16 %
tests ok
```
